# Growth of the fastest meander on a train of atomic steps: a numerical check

```python
"""
Result under test: for a step meander with growth rate A q^2 - B q^4,
A = 2 nm^2/s and B = 50 nm^4/s, the fastest mode has rate A^2/(4B), and its
amplitude grows a hundredfold in 4 B ln(100) / A^2, about 230 s.
q: wavenumber along the step; l: terrace width; f: layers deposited per second.
A is also derived from adatom diffusion on a terrace whose far edge reflects
adatoms (or lets them descend, with barrier length l_minus).
"""
import numpy as np
from scipy import constants
from scipy.linalg import circulant
from scipy.optimize import brentq, minimize_scalar

A, B, GAIN = 2.0, 50.0, 100.0

# Derived results for the fastest mode
q_fast = np.sqrt(A / (2 * B))
rate_fast = A**2 / (4 * B)
wavelength = 2 * np.pi / q_fast
time_gain = np.log(GAIN) / rate_fast


def evolution_matrix(length, points):
    """Finite-difference form of -A d2/dy2 - B d4/dy4 on a periodic step."""
    dy = length / points
    column = np.zeros(points)
    column[[0, 1, -1]] = [-2.0, 1.0, 1.0]
    second = circulant(column) / dy**2
    return -A * second - B * second @ second


# Fastest growth among all modes of a long step
long_rates = np.linalg.eigvalsh(evolution_matrix(1000.0, 1000))
assert abs(long_rates[-1] / rate_fast - 1) < 3e-3  # modes are discrete

# Hundredfold time from evolution of a cosine profile
points = 64
values, vectors = np.linalg.eigh(evolution_matrix(wavelength, points))
profile = np.cos(2 * np.pi * np.arange(points) / points)
coefficients = vectors.T @ profile


def evolved_amplitude(time):
    return np.max(np.abs(vectors @ (np.exp(values * time) * coefficients)))


time_numeric = brentq(lambda t: evolved_amplitude(t) - GAIN, 1.0, 1000.0)
assert abs(time_numeric / time_gain - 1) < 1e-4
assert abs(time_gain - 230) < 1
q_half = q_fast / 2
time_half = np.log(GAIN) / (A * q_half**2 - B * q_half**4)

# Rough inputs for vicinal Cu(0 1 12) with open steps
lattice = 0.36            # nm
temperature = 320.0       # K
hop_barrier = 0.4         # eV
descent_barrier = 0.1     # eV, extra, for close-packed [110] steps; the open
                          # [100] steps of Cu(0 1 12) have little or none
attempt_rate = 1e13       # 1/s
thermal_energy = constants.k * temperature / constants.e
site = lattice / np.sqrt(2)
atom_area = site**2
l = 12 * lattice / 2
f = 2 * A / l**2
diffusion = site**2 * attempt_rate * np.exp(-hop_barrier / thermal_energy)
l_minus = site * (np.exp(descent_barrier / thermal_energy) - 1)


def chebyshev(order, length):
    """Nodes on [0, length], descending, and the derivative matrix."""
    x = np.cos(np.pi * np.arange(order + 1) / order)
    c = np.ones(order + 1)
    c[[0, -1]] = 2
    c *= (-1.0) ** np.arange(order + 1)
    gap = x[:, None] - x[None, :] + np.eye(order + 1)
    d = np.outer(c, 1 / c) / gap
    d -= np.diag(d.sum(axis=1))
    return length * (x + 1) / 2, d * 2 / length


def terrace_drive(q, amplitude, inverse_barrier=0.0):
    """Meander rate divided by f, from the full corrugated-terrace problem.

    The excess density is measured in units of flux / diffusion constant.
    """
    ns, ny = 13, 21
    _, d_s = chebyshev(ns - 1, l)
    k = np.fft.fftfreq(ny, 1 / ny) * q
    d_y = np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(ny), axis=0),
                      axis=0).real
    y = 2 * np.pi / q * np.arange(ny) / ny
    slope = -amplitude * q * np.sin(q * y)
    bend = -amplitude * q**2 * np.cos(q * y)
    m, b = np.tile(slope, ns)[:, None], np.tile(bend, ns)[:, None]
    ds, dy = np.kron(d_s, np.eye(ny)), np.kron(np.eye(ns), d_y)
    matrix = (1 + m**2) * (ds @ ds) - 2 * m * (ds @ dy) - b * ds + dy @ dy
    source = -np.ones(ns * ny)
    outflow = (1 + m**2) * ds - m * dy
    far, near = slice(0, ny), slice((ns - 1) * ny, ns * ny)
    identity = np.eye(ns * ny)
    matrix[near] = identity[near]
    matrix[far] = (outflow[far] + inverse_barrier
                   * np.sqrt(1 + slope**2)[:, None] * identity[far])
    source[near] = 0
    source[far] = 0
    density = np.linalg.solve(matrix, source)
    flux = outflow @ density
    velocity = flux[near] - flux[far]
    assert abs(velocity.mean() / l - 1) < 1e-6  # all deposited atoms arrive
    return 2 * np.mean(velocity * np.cos(q * y)) / amplitude


def drive_formula(q):
    x = q * l
    return 1 / np.cosh(x) - 1 + x * np.tanh(x)


for scaled_q in (0.3, 1.0, 2.0):
    q = scaled_q / l
    assert abs(terrace_drive(q, 1e-3) / drive_formula(q) - 1) < 1e-3
q_small = 0.02 / l
assert abs(f * terrace_drive(q_small, 1e-3) / q_small**2 / A - 1) < 1e-3
x_small = 0.1
series = x_small**2 / 2 - x_small**4 / 8
assert abs(drive_formula(x_small / l) - series) < 0.06 * x_small**6

# Finite descent barrier reduces the quadratic coefficient; l_minus is for a
# close-packed step, where the last hop advances a full site spacing
barrier_factor = l_minus / (l + l_minus)
for length in (0.5 * l, l_minus):
    numeric = terrace_drive(q_small, 1e-3, 1 / length) / q_small**2
    assert abs(numeric / (l**2 * length / (2 * (l + length))) - 1) < 1e-3
A_leaky = A * barrier_factor
time_leaky = 4 * B * np.log(GAIN) / A_leaky**2

# All powers of q retained, with the same coefficients A and B
terrace_quartic = f * l**4 / 8
edge_smoothing = B - terrace_quartic
assert edge_smoothing > 0
full = minimize_scalar(
    lambda q: -(f * drive_formula(q) - edge_smoothing * q**4),
    bounds=(0.02, 0.3), method="bounded", options={"xatol": 1e-10})
time_full = np.log(GAIN) / -full.fun
assert abs(time_full / time_gain - 1) < 0.02

# Loss of drive at finite slope
slope_limit = 0.3
drive_ratio = (terrace_drive(q_fast, slope_limit / q_fast)
               / terrace_drive(q_fast, 1e-3))
assert 0.85 < drive_ratio < 1


# Natural seeds: random arrivals and a freely zigzagging open edge
def arrival_variance(area, length, rate):
    return f * l * area / (2 * rate * length)


segment = lattice / 2


def zigzag_variance(length, q):
    return segment / (length * q**2)


rng = np.random.default_rng(7)
runs, arrivals_per_second, duration = 3000, 20.0, 150.0
test_area = f * l * wavelength / arrivals_per_second
squares = []
for _ in range(runs):
    number = rng.poisson(arrivals_per_second * duration)
    times = rng.uniform(0, duration, number)
    phases = rng.uniform(0, 2 * np.pi, number)
    mode = np.sum(np.exp(-rate_fast * times - 1j * phases))
    squares.append(abs(mode * test_area / wavelength) ** 2)
expected = arrival_variance(test_area, wavelength, rate_fast)
assert abs(np.mean(squares) / expected - 1) < 0.10  # sampling error near 2%

segments = int(round(wavelength / segment))
zigzag = rng.choice([-segment, segment], size=(6000, segments))
zigzag = zigzag - zigzag.mean(axis=1, keepdims=True)
heights = np.cumsum(zigzag, axis=1)
wave = np.exp(-2j * np.pi * np.arange(segments) / segments)
sampled = np.mean(np.abs(heights @ wave / segments) ** 2)
test_length = segments * segment
expected = zigzag_variance(test_length, 2 * np.pi / test_length)
assert abs(sampled / expected - 1) < 0.10  # sampling error near 1.3%

shot = arrival_variance(atom_area, wavelength, rate_fast)
rough = zigzag_variance(wavelength, q_fast)
shot_amplitude, rough_amplitude = 2 * np.sqrt(shot), 2 * np.sqrt(rough)
seed_amplitude = 2 * np.sqrt(shot + rough)
limit_amplitude = slope_limit / q_fast
linear_gain = limit_amplitude / seed_amplitude
largest_seed = limit_amplitude / GAIN
# Averaging lowers only the in-phase seed: nearly in-phase disturbances also
# grow, so single steps reach the slope limit well before a hundredfold gain
steps_needed = (seed_amplitude / largest_seed) ** 2

# Adatom lag, nucleation and kink-current scales
lag_ratio = f * l**2 / diffusion
flux = f / atom_area
mean_density = flux * l**2 / (3 * diffusion)
x = (np.arange(2000) + 0.5) * l / 2000
mean_numeric = np.mean(flux / diffusion * (l * x - x**2 / 2))
assert abs(mean_numeric / mean_density - 1) < 1e-5
islands = diffusion * mean_density**2 / f * l * wavelength
kink_ratio = 2 * lattice / l


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Quadratic coefficient A", A, "nm^2/s")
show("Quartic coefficient B", B, "nm^4/s")
show("Fastest wavenumber", q_fast, "1/nm")
show("Fastest wavelength", wavelength, "nm")
show("Cutoff wavenumber", np.sqrt(A / B), "1/nm")
show("Fastest rate, formula", rate_fast, "1/s")
show("Fastest rate, long discretized step", long_rates[-1], "1/s", 5)
show("Natural logarithm of 100", np.log(GAIN), "", 5)
show("Hundredfold amplitude time, formula", time_gain, "s", 5)
show("Hundredfold amplitude time, evolution", time_numeric, "s", 5)
show("Hundredfold amplitude time", time_gain / 60, "min", 3)
show("Hundredfold squared-amplitude time", time_gain / 2, "s")
show("Hundredfold time at half the wavenumber", time_half, "s")
show("Lattice constant, rough", lattice, "nm")
show("Temperature", temperature, "K")
show("Thermal energy", thermal_energy, "eV")
show("Hop barrier, rough", hop_barrier, "eV")
show("Extra descent barrier at close-packed step, rough", descent_barrier, "eV")
show("Attempt rate, rough", attempt_rate, "1/s")
show("Terrace width", l, "nm")
show("Area per atom", atom_area, "nm^2")
show("Layer rate required by A with blocked descent", f, "layers/s")
show("Layers deposited in hundredfold time", f * time_gain, "layers")
show("Adatom diffusion constant", diffusion, "nm^2/s", 3)
show("Fastest wavenumber times terrace width", q_fast * l)
show("Terrace part of B", terrace_quartic, "nm^4/s")
show("Edge-smoothing part of B", edge_smoothing, "nm^4/s")
show("Hundredfold time with all powers of q", time_full, "s", 5)
show("Descent-barrier length, close-packed step", l_minus, "nm", 3)
show("Factor on A from close-packed-step barrier", barrier_factor, "", 3)
show("Hundredfold time with close-packed-step barrier", time_leaky, "s", 3)
show("Adatom lag ratio f l^2/D", lag_ratio, "", 2)
show("Islands per wavelength per layer, estimate", islands, "", 2)
show("Kink-current scale relative to A", kink_ratio, "", 2)
show("Slope taken as linear limit", slope_limit)
show("Drive at that slope relative to linear", drive_ratio, "", 3)
show("Arrival-noise seed amplitude", shot_amplitude, "nm", 3)
show("Zigzag-edge seed amplitude", rough_amplitude, "nm", 3)
show("Combined seed amplitude", seed_amplitude, "nm", 3)
show("Amplitude at slope limit", limit_amplitude, "nm", 3)
show("Gain from natural seed to slope limit", linear_gain, "", 3)
show("Largest seed for linear hundredfold gain", largest_seed, "nm", 3)
show("Squared ratio of combined seed to that seed", steps_needed, "", 2)
print("every check passed")
```

Running it gives:

```
Quadratic coefficient A: 2 nm^2/s
Quartic coefficient B: 50 nm^4/s
Fastest wavenumber: 0.1414 1/nm
Fastest wavelength: 44.43 nm
Cutoff wavenumber: 0.2 1/nm
Fastest rate, formula: 0.02 1/s
Fastest rate, long discretized step: 0.019964 1/s
Natural logarithm of 100: 4.6052
Hundredfold amplitude time, formula: 230.26 s
Hundredfold amplitude time, evolution: 230.26 s
Hundredfold amplitude time: 3.84 min
Hundredfold squared-amplitude time: 115.1 s
Hundredfold time at half the wavenumber: 526.3 s
Lattice constant, rough: 0.36 nm
Temperature: 320 K
Thermal energy: 0.02758 eV
Hop barrier, rough: 0.4 eV
Extra descent barrier at close-packed step, rough: 0.1 eV
Attempt rate, rough: 1e+13 1/s
Terrace width: 2.16 nm
Area per atom: 0.0648 nm^2
Layer rate required by A with blocked descent: 0.8573 layers/s
Layers deposited in hundredfold time: 197.4 layers
Adatom diffusion constant: 3.25e+05 nm^2/s
Fastest wavenumber times terrace width: 0.3055
Terrace part of B: 2.333 nm^4/s
Edge-smoothing part of B: 47.67 nm^4/s
Hundredfold time with all powers of q: 229.88 s
Descent-barrier length, close-packed step: 9.31 nm
Factor on A from close-packed-step barrier: 0.812
Hundredfold time with close-packed-step barrier: 349 s
Adatom lag ratio f l^2/D: 1.2e-05
Islands per wavelength per layer, estimate: 0.15
Kink-current scale relative to A: 0.33
Slope taken as linear limit: 0.3
Drive at that slope relative to linear: 0.94
Arrival-noise seed amplitude: 0.52 nm
Zigzag-edge seed amplitude: 0.9 nm
Combined seed amplitude: 1.04 nm
Amplitude at slope limit: 2.12 nm
Gain from natural seed to slope limit: 2.04
Largest seed for linear hundredfold gain: 0.0212 nm
Squared ratio of combined seed to that seed: 2.4e+03
every check passed
```
